# Spin-Orbit Mixing of Δ1, Δ2 and Δ5 States in Tunnel Junctions

In a crystalline tunnel junction, spin-free symmetry labels suggest that a $\Delta_1$ electron arriving at an electrode without open $\Delta_1$ states of its spin must be reflected. The antiparallel current would then be left to the faster-decaying $\Delta_5$ states. Even at zero in-plane wave vector, where these labels are exact without spin-orbit coupling, the argument gives the wrong decay constant for thick barriers once that coupling is included: in the model junction treated below it overestimates the ratio of parallel to antiparallel transmission at 1.47 nm by more than a factor of five. The opposite assumption, that spin-orbit coupling mixes every state with every other, is wrong too. The double group decides which mixings are allowed.

## Setting and theorem

Take a bcc or rock-salt crystal, or an ideal junction of such crystals grown along the cubic axis $z$, at zero in-plane wave vector. (Zinc-blende crystals, though cubic, have the lower symmetry $C_{2v}$ here and are excluded.) The spatial symmetry group is $C_{4v}$: fourfold rotations about $z$ and four vertical mirrors. With cubic axes of the bcc electrode, the spin-free labels and typical functions are

- $\Delta_1$: $z^2$, and $\Delta_1'$: the $z$ component of an axial vector;
- $\Delta_2$: $x^2-y^2$, and $\Delta_2'$: $xy$;
- $\Delta_5$: the pair $xz,yz$.

Angular momenta are in units of $\hbar$; energies are in eV and lengths in nm.

**Theorem.** Let $\Delta_6$ be the representation carried by spin one-half, and $\Delta_7$ the one carried by $|j=\tfrac32,m_j=\pm\tfrac32\rangle$. Then

$$\Delta_1\otimes\Delta_6=\Delta_1'\otimes\Delta_6=\Delta_6,\qquad
\Delta_2\otimes\Delta_6=\Delta_2'\otimes\Delta_6=\Delta_7,$$
$$\Delta_5\otimes\Delta_6=\Delta_6\oplus\Delta_7 .$$

In a nonmagnetic system, or one magnetized along $\pm z$, spin-orbit coupling can mix $\Delta_1$ with the $\Delta_6$ half of $\Delta_5$. It cannot mix $\Delta_1$ with $\Delta_2$ or $\Delta_2'$ to any order.

## Lemma 1: the two spin representations

Let $C=e^{-i\pi J_z/2}$ be the quarter turn, and let $M$ be the mirror $y\to-y$. A mirror is inversion times a half-turn, and inversion leaves spin unchanged, so $M$ acts on spin as $e^{-i\pi S_y}$. On half-integer spin a full turn gives $C^4=M^2=-1$. The double group therefore has 16 elements, $C^aM^b$ with $a=0,\dots,7$ and $b=0,1$.

On spin one-half, $C^a$ has eigenvalues $e^{\mp i\pi a/4}$. On $m_j=\pm\tfrac32$ they are $e^{\mp3i\pi a/4}$. Hence

$$\chi_6(C^a)=2\cos\frac{\pi a}{4},\qquad \chi_7(C^a)=2\cos\frac{3\pi a}{4}.$$

The mirror $M$ exchanges the two signs of $m_j$, up to a phase, while $C^a$ is diagonal. Every $C^aM$ thus has zero trace.

Both representations are irreducible, because $\sum_a4\cos^2(\pi a/4)=\sum_a4\cos^2(3\pi a/4)=16$, the order of the group. They are inequivalent, because

$$\sum_{a=0}^{7}\chi_6\chi_7=2\sum_{a=0}^{7}\left[\cos\pi a+\cos\frac{\pi a}{2}\right]=0.\qquad\square$$

## Lemma 2: the products

All product characters vanish on the mirrors, since $\chi_6$ does. Only the rotations need comparison.

For $\Delta_1$ and $\Delta_1'$ the orbital character of $C^a$ is 1, and the product is $\chi_6$.

A quarter turn reverses both $x^2-y^2$ and $xy$. For $\Delta_2$ and $\Delta_2'$ the orbital character is therefore $(-1)^a$, and

$$(-1)^a2\cos\frac{\pi a}{4}=2\cos\frac{5\pi a}{4}
=2\cos\left(2\pi a-\frac{3\pi a}{4}\right)=\chi_7 .$$

The pair $xz,yz$ spans orbital states $m=\pm1$, with character $2\cos(\pi a/2)$. The product formula for cosines gives

$$4\cos\frac{\pi a}{2}\cos\frac{\pi a}{4}
=2\cos\frac{3\pi a}{4}+2\cos\frac{\pi a}{4}=\chi_7+\chi_6 .$$

Equal characters imply equivalent representations. $\square$

The $\Delta_6$ half of $\Delta_5$ consists of $|{+1}\downarrow\rangle$ with $j_z=+\tfrac12$ and $|{-1}\uparrow\rangle$ with $j_z=-\tfrac12$. The $\Delta_7$ half consists of $|{+1}\uparrow\rangle$ with $j_z=+\tfrac32$ and $|{-1}\downarrow\rangle$ with $j_z=-\tfrac32$.

## Lemma 3: the selection rule

The spin-orbit operator is proportional to $\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)$. It is unchanged by a joint rotation of space and spin that preserves the potential $V$, so the full Hamiltonian $H$ commutes with $C$. An exchange field along $z$ multiplies $S_z$ and also commutes with $C$.

Let $C|a\rangle=c_a|a\rangle$ and $C|b\rangle=c_b|b\rangle$. Since $C$ is unitary, $\langle a|C=c_a\langle a|$, and

$$0=\langle a|CH-HC|b\rangle=(c_a-c_b)\langle a|H|b\rangle .$$

The eigenvalues are $e^{\mp i\pi/4}$ in $\Delta_6$ and $e^{\mp3i\pi/4}$ in $\Delta_7$. All four differ, so $H$ has no element between the two sectors. Neither has any power of $H$, nor its Green function. This proves the absence of mixing to all orders. $\square$

With magnetization along $z$ the vertical mirrors reverse the magnetization and are lost as unitary symmetries. The sectors then split into one-dimensional ones labelled by $j_z$ modulo 4, but $\pm\tfrac12$ remains separate from $\pm\tfrac32$.

As a test, a random Hermitian matrix for a d shell with spin was averaged over the retained unitary operations. The $\Delta_1$–$\Delta_2$ and $\Delta_1$–$\Delta_2'$ blocks vanished for zero magnetization and for magnetization along $z$; the $\Delta_1$–$\Delta_5$ block did not.

## Lemma 4: the allowed mixing is nonzero

Symmetry permits a coupling but does not give its size. For a d shell take $H_{\rm so}=\xi\,\mathbf L\cdot\mathbf S$, with

$$\mathbf L\cdot\mathbf S=L_zS_z+\tfrac12(L_+S_-+L_-S_+).$$

The $\Delta_1$ orbital is $|m=0\rangle$. Since $L_+|0\rangle=\sqrt6\,|1\rangle$ and $S_-|\uparrow\rangle=|\downarrow\rangle$,

$$\langle{+1}\downarrow|H_{\rm so}|0\uparrow\rangle=\frac{\sqrt6}{2}\,\xi .$$

The diagonal term is zero for $|0\uparrow\rangle$ and $-\xi/2$ for $|{+1}\downarrow\rangle$. No other d state has $j_z=\tfrac12$ modulo 4. If $E_1$ and $E_5$ are the two energies before spin-orbit coupling, each including its own exchange energy, the block is

$$\begin{pmatrix}E_1&\sqrt6\,\xi/2\\ \sqrt6\,\xi/2&E_5-\xi/2\end{pmatrix}.$$

This completes the proof of the theorem: the mixing is allowed and does occur. $\square$

Define $\delta=E_5-\xi/2-E_1$ and $R=\sqrt{\delta^2+6\xi^2}$. The levels are

$$E_\pm=\tfrac12(E_1+E_5-\xi/2)\pm\tfrac12R .$$

In the atomic limit $E_1=E_5=0$, $R=5\xi/2$ and the levels are $\xi$ and $-3\xi/2$, the values for $j=\tfrac52$ and $j=\tfrac32$.

To find the admixture, subtract the mean energy. What remains is $\tfrac12(-\delta\sigma_z+\sqrt6\,\xi\sigma_x)$, where $\sigma_z=+1$ denotes $\Delta_1$. Its eigenstates have $\langle\sigma_z\rangle=\pm\delta/R$. The mainly $\Delta_5$ state has the negative value, $-|\delta|/R$, so its $\Delta_1$ weight is

$$w=\frac12\left(1-\frac{|\delta|}{\sqrt{\delta^2+6\xi^2}}\right)\simeq\frac{3\xi^2}{2\delta^2}\quad(\xi\ll|\delta|).$$

For magnetization along $z$, the mixed components have opposite spins. A spin-conserving $\Delta_1$–$\Delta_5$ coupling would change $j_z$ by one and is forbidden.

The $\Delta_7$ half behaves differently. Here $\tfrac12L_+S_-|1\uparrow\rangle=|2\downarrow\rangle$, and $|2\rangle=(|x^2-y^2\rangle+i|xy\rangle)/\sqrt2$. Thus $\Delta_5$ couples to each of $\Delta_2$ and $\Delta_2'$ with magnitude $\xi/\sqrt2$.

## Remark: magnetization in the plane

For magnetization along $x$, the quarter turn is lost. The remaining nontrivial unitary operation, apart from full turns, is the mirror $x\to-x$. On both $\Delta_6$ and $\Delta_7$ its eigenvalues are $i$ and $-i$, so it cannot distinguish them.

The resulting mixing can be calculated to lowest order. Start from a minority $\Delta_2$ state of energy $E_2$, with spin quantized along $x$. Two spin-orbit steps reach minority $\Delta_1$:

- $L_xS_x$ twice, through minority $yz$, with spin factor $\tfrac14$;
- $L_yS_y$ twice, through majority $xz$, also with spin factor $\tfrac14$.

Mixed $L_xL_y$ paths vanish because they pass through orthogonal orbitals. A path starting with $L_z$ reaches $xy$, from which one further step cannot reach $z^2$.

For the orbital factors, $L_x^2+L_y^2=L^2-L_z^2$ is diagonal in $m$ and has no element between $z^2$ and $x^2-y^2$. The two factors are therefore opposite. Their difference follows from $L_x^2-L_y^2=\tfrac12(L_+^2+L_-^2)$:

$$\langle z^2|L_x^2-L_y^2|x^2-y^2\rangle
=\frac12\,\frac{2\sqrt6+2\sqrt6}{\sqrt2}=2\sqrt3 .$$

The factors are $+\sqrt3$ and $-\sqrt3$, and second-order perturbation theory gives the $\Delta_1$ amplitude

$$c=\frac{\sqrt3\,\xi^2}{4(E_2-E_1^{\rm min})}
\left[\frac1{E_2-E_5^{\rm min}}-\frac1{E_2-E_5^{\rm maj}}\right].$$

It vanishes without exchange splitting. For magnetization along $z$, both $S_x$ and $S_y$ flip the spin, the two denominators coincide, and the paths cancel as the theorem requires.

## Proposition: consequence for tunnelling

Consider a chain of layers with site energy $e$ and interlayer hopping $t$ for each symmetry. In the barrier, $\psi_n\propto\lambda^n$ gives $E=e+t(\lambda+\lambda^{-1})$. With $\lambda=\pm e^{-\kappa a}$ and layer spacing $a$,

$$\cosh(\kappa a)=\frac{|E-e|}{2|t|}.$$

Suppose $\kappa_1<\kappa_5$, with $\Delta_2$ and $\Delta_2'$ decaying faster still. Let $\Delta_1$ be open at the Fermi level for majority spin alone, and $\Delta_5$ for both spins. Magnetizations lie along $\pm z$, and spin-orbit coupling acts in the electrodes. Then, in the antiparallel state, the $\Delta_6$ transmission of a thick barrier decays as $e^{-2\kappa_1d}$ with a prefactor of order $\xi^2$, while $\Delta_7$ decays as $e^{-2\kappa_5d}$.

**Proof.** An incoming majority $\Delta_1\uparrow$ electron crosses the barrier with decay constant $\kappa_1$. In the right electrode, $\uparrow$ is the minority spin and $\Delta_1\uparrow$ is closed. Lemma 4 couples it to $\Delta_5\,|{+1}\downarrow\rangle$, which is open there as a majority state. The outgoing amplitude is of order $\xi$, and the transmission of order $\xi^2$. The $\Delta_7$ sector contains no $\Delta_1$ component, so its slowest decay is $\kappa_5$. $\square$

Neglecting interference between the two routes,

$$T_6\simeq A_1e^{-2\kappa_1d}+A_5e^{-2\kappa_5d},\qquad
d^*=\frac{\ln(A_5/A_1)}{2(\kappa_5-\kappa_1)},$$

where $d^*$ makes the two terms equal. In the example below, with $A_1$ taken from a thick barrier and $A_5$ from the case without spin-orbit coupling, this sum exceeds the full $T_6$ by 11 to 12% at four and five layers, on either side of $d^*$. Past $d^*$ the second term shrinks relative to the first as $e^{-2(\kappa_5-\kappa_1)(d-d^*)}$. Once this factor is small, well beyond $d^*$, antiparallel and parallel transmission share the exponent $2\kappa_1$, and at zero in-plane wave vector their ratio approaches a constant.

## Worked example

The parameters are round values in the rough regime of Fe/MgO/Fe(001): exchange splitting 2.0 eV, $\xi=0.06$ eV and $a=0.21$ nm in the barrier. The Fermi energy is zero. The electrode has $(e,t)=(1.40,-0.80)$ eV for $\Delta_1$ and $(0,0.60)$ eV for $\Delta_5$; majority and minority energies are shifted by $-1$ and $+1$ eV. The remaining parameters stand in the numerical output.

**Admixtures.** The coupling is $1.2247\times0.06=0.0735$ eV. Majority $\Delta_5$ crosses the Fermi level where $-1+1.2\cos\theta=0$, with $\theta$ the phase per layer, so $\cos\theta=0.833$. There minority $\Delta_1$ lies at $2.40-1.60\times0.833=1.07$ eV. Hence $\delta=-0.03-1.07=-1.10$ eV and $w=4.4\times10^{-3}$. For minority $\Delta_5$, $\delta=-1.76$ eV and $w=1.7\times10^{-3}$.

With in-plane magnetization, the $\Delta_1$ weight in minority $\Delta_2$ at its Fermi crossing, $\cos\theta=-0.5$, is $2.1\times10^{-6}$ from diagonalization. The lowest-order $|c|^2$ is $2.3\times10^{-6}$, about 9% above it.

**Decay.** In the barrier $\Delta_1$ has $|e|/(2|t|)=3.6/3.0=1.2$, which gives $\kappa_1=2.96$ nm$^{-1}$. For $\Delta_5$ the ratio is $4.0/2.4=1.67$, and $\kappa_5=5.23$ nm$^{-1}$. Transmissions, summed over channels, were computed separately from layer Green functions. In the antiparallel $\Delta_6$ sector the decay constant, taken from pairs of thicknesses, changes from 5.23 nm$^{-1}$ without spin-orbit coupling to 2.96 nm$^{-1}$ with it, the latter between 18 and 20 layers. The $\Delta_7$ value stays at 5.23 nm$^{-1}$. Doubling $\xi$ from 0.01 to 0.02 eV at 20 layers multiplies the $\Delta_6$ transmission by 4.01, close to the factor 4 of the $\xi^2$ law.

**Seven layers, 1.47 nm.** Without spin-orbit coupling, $T_P/T_{AP}=1.011\times10^{-4}/2.063\times10^{-7}=490$. With it, $T_P/T_{AP}=1.017\times10^{-4}/1.161\times10^{-6}=88$. Parallel transmission hardly changes; antiparallel transmission rises 5.6 times, and $\Delta_6$ carries 91% of it.

Interpolation between whole numbers of layers puts the thickness at which spin-orbit coupling doubles the antiparallel $\Delta_6$ transmission at 4.76 layers, or **1.00 nm**. Extrapolating the difference of the two exponents back from 14 layers gives 4.58 layers.

**Rotation to $\pm x$.** Turning both magnetizations into the plane multiplies $T_{AP}$ by 0.63, although the strict separation is lost. An estimate follows if the leak is taken as proportional to the minority-$\Delta_1$ weight in the open $\Delta_5$ states, with velocities and interface matching held fixed. Along $z$ the squared spin-flip element is $3\xi^2/2$. Along $x$ it divides equally:

- $L_yS_y$ flips the spin, with squared element $3\xi^2/4$, and joins minority $\Delta_1$ to majority $\Delta_5$. Their separation at the Fermi crossing is 1.07 eV.
- $L_xS_x$ conserves the spin, also with $3\xi^2/4$, and joins minority $\Delta_1$ to minority $\Delta_5$. The latter crosses the Fermi level at $\cos\theta=-0.833$, where minority $\Delta_1$ lies at $2.40+1.60\times0.833=3.73$ eV.

The weights go as the inverse square of the separation, so the second term is $(1.07/3.73)^2=0.08$ of the first. The leak falls to about $\tfrac12(1+0.08)=0.54$ of its value along $z$. The total strength of the coupling is unchanged; half of it now acts across a much larger energy separation. The part of $T_{AP}$ present without spin-orbit coupling is $2.063/11.61=0.18$, so the estimate for the total is $0.18+0.82\times0.54=0.62$, close to the computed 0.63.

## Remark: comparison with real junctions

A thickness of 1.47 nm is realistic for an MgO tunnel barrier, and the splitting and $\xi$ are of the right rough size for iron. The model barrier is less realistic: its band edges lie at $3.6-3.0=0.6$ eV and $-4.0+2.4=-1.6$ eV, a gap of 2.2 eV, against roughly 7 to 8 eV in MgO. Its parameters were chosen for their decay constants. Adding a barrier $\xi$ of 0.03 eV raises $T_{AP}$ by a factor of 1.63, and energy shifts of $\mp k_BT$ at 300 K change it by factors of 0.85 and 1.19; the small gap makes these figures unsuitable for direct transfer to MgO. Iron's $\Delta_1$ band also contains s and p character, absent here. In MgO's own cubic axes, turned by 45° from those of iron, $\Delta_2$ and $\Delta_2'$ exchange names, but both remain in $\Delta_7$.

Real junctions also transmit at nonzero in-plane wave vector $k$, where $C_{4v}$ is broken even without spin-orbit coupling. Assume a free-electron-like barrier, in which the decay constant becomes $\sqrt{\kappa_1^2+k^2}\simeq\kappa_1+k^2/(2\kappa_1)$ for small $k$. Then $T\propto e^{-2\kappa_1d}e^{-k^2d/\kappa_1}$, and the second factor falls to $1/e$ at $k=\sqrt{2.96/1.47}=1.4$ nm$^{-1}$.

Spin-conserving $\Delta_1$–$\Delta_5$ mixing grows linearly with $k$. On dimensional grounds its size is roughly

$$V_k\sim2\sqrt{|t_1t_5|}\,k\,a_{\rm el},$$

where $t_1,t_5$ are the electrode hoppings and $a_{\rm el}\approx0.14$ nm is the layer spacing of iron. At the edge of the window this gives $2\times\sqrt{0.80\times0.60}\times1.4\times0.14\approx0.3$ eV, about four times the spin-orbit element, and the two would be equal near 0.4 nm$^{-1}$. The estimate leaves out the angular factors of the d hoppings and the sine of the phase per layer, which can lower the mixing several times. It shows only that the two mixings can be comparable inside the window; the effect on total $T_{AP}$ was not computed. Measured parallel-to-antiparallel conductance ratios at room temperature are roughly 2 to 7, far below 88, so the model ratio is no forecast for a device. Steps and disorder at the interfaces break the assumed symmetry as well.

## Calculated quantities

```
Characters for E, C4, C2, mirror v, mirror d, E-bar, C4-bar (no unit)
  D1     1.000   1.000   1.000   1.000   1.000   1.000   1.000
  D1'    1.000   1.000   1.000  -1.000  -1.000   1.000   1.000
  D2     1.000  -1.000   1.000   1.000  -1.000   1.000  -1.000
  D2'    1.000  -1.000   1.000  -1.000   1.000   1.000  -1.000
  D5     2.000   0.000  -2.000   0.000   0.000   2.000   0.000
  D6     2.000   1.414   0.000   0.000   0.000  -2.000  -1.414
  D7     2.000  -1.414   0.000   0.000   0.000  -2.000   1.414
D1 x spin: D6 1 times, D7 0 times
D1' x spin: D6 1 times, D7 0 times
D2 x spin: D6 0 times, D7 1 times
D2' x spin: D6 0 times, D7 1 times
D5 x spin: D6 1 times, D7 1 times
Random H, no magnetization: D1-D5, D1-D2, D1-D2' norms 1.194, 0.000, 0.000
Random H, M along z: D1-D5, D1-D2, D1-D2' norms 1.296, 0.000, 0.000
Random H, M along x: D1-D5, D1-D2, D1-D2' norms 4.036, 1.829, 2.541
D1-D5 element of L.S: 1.2247; times xi: 0.0735 eV
Exchange splitting 2.0 eV, xi 0.06 eV
D1: electrode e 1.40, t -0.80 eV; barrier e 3.60, t -1.50 eV; kappa 2.964 1/nm
D2: electrode e -0.80, t 0.20 eV; barrier e 6.00, t 0.90 eV; kappa 8.923 1/nm
D2': electrode e 0.00, t 0.55 eV; barrier e 5.00, t 1.00 eV; kappa 7.461 1/nm
D5: electrode e 0.00, t 0.60 eV; barrier e -4.00, t 1.20 eV; kappa 5.231 1/nm
D5 minority at Fermi level: delta -1.763 eV, D1 weight 1.728e-03
D5 majority at Fermi level: delta -1.097 eV, D1 weight 4.430e-03
D1 weight in minority D2, M along x: 2.128e-06
  lowest-order formula for the same weight: 2.317e-06
Open channels of perfect chain: 8, computed 8.00000
AP decay, D6, no spin-orbit: 5.231 1/nm
AP decay, D6, with spin-orbit, thick: 2.963 1/nm
AP decay, D7, with spin-orbit: 5.231 1/nm
AP decay, D7, spin-orbit also in barrier: 5.209 1/nm
Leak ratio on doubling xi: 4.014
Barrier: 7 layers of 0.21 nm = 1.47 nm
No spin-orbit: T_P 1.011e-04, T_AP 2.063e-07, P/AP 490.1
With spin-orbit: T_P 1.017e-04, T_AP 1.161e-06, P/AP 87.6
T_AP by sector: D6 1.062e-06, D7 9.903e-08
Crossover: 4.76 layers = 1.000 nm
Crossover from two exponentials: 4.58 layers
T_AP factor, barrier xi 0.03 eV: 1.627
T_AP factor, M along x instead of z: 0.629
kT at 300 K: 0.0259 eV; T_AP factors at -kT, +kT: 0.848, 1.189
In-plane k window (1/e of T): 1.42 1/nm
Rough k-mixing at window edge: 0.28 eV
Rough k where k-mixing equals spin-orbit: 0.37 1/nm
```
